# Why the silicon screw axis blocks short-wavevector valley coupling along [001]

**Q.** The silicon valleys on the [001] axis sit near $\pm0.85\,(2\pi/a)$, where $a$ is the cubic edge. I would have thought that a potential with wavevector 1.7 in units of $2\pi/a$ is needed to couple them. Where does 0.3 come from?

**A.** From lattice translations. Let $\psi_\pm$ be the spin-free Bloch states at $\pm k_0\hat z$, with no lateral wavevector, and define

$$F(q)=\langle\psi_+|e^{iqz}|\psi_-\rangle .$$

Shift the integration variable by a lattice vector $\mathbf t$. The three factors $\psi_+^*$, $e^{iqz}$ and $\psi_-$ acquire the phases $e^{-ik_0t_z}$, $e^{iqt_z}$ and $e^{-ik_0t_z}$. The integral cannot change, so $F\neq0$ requires $e^{i(q-2k_0)t_z}=1$. In the fcc lattice the smallest nonzero $t_z$ is $a/2$, for example in $\mathbf t=(a/2,0,a/2)$. Hence translations allow

$$q=2k_0+\frac{4\pi n}{a},\qquad n\ \text{integer}.$$

With $k_0=0.85\,(2\pi/a)$, $n=0$ gives $1.7\,(2\pi/a)$ and $n=-1$ gives $-0.3\,(2\pi/a)$. The second is the short umklapp wavevector, with a period of 1.81 nm for $a=0.543$ nm. This period is sensitive to $k_0$: a valley at 0.83 instead of 0.85 gives 1.60 nm.

**Q.** A 1.8 nm modulation is much easier to grow than a 0.32 nm one. What forbids it?

**A.** The diamond structure has a symmetry that climbs by only $a/4$. Put the origin at a bond centre, so that the atoms lie at $\pm(1,1,1)a/8$ plus fcc vectors, and consider the screw operation

$$S:(x,y,z)\to(-y,\;x+a/4,\;z+a/4).$$

It sends $(1,1,1)a/8$ to $(-1,3,3)a/8=-(1,1,1)a/8+(0,a/2,a/2)$, which is a site of the other sublattice. It sends $-(1,1,1)a/8$ to $(1,1,1)a/8$. A quarter turn also maps the fcc lattice onto itself, so $S$ maps the crystal onto itself.

Let $S$ act on functions as $(S\psi)(\mathbf r)=\psi(S^{-1}\mathbf r)$. It leaves a wavevector along $z$ unchanged. The valley state is nondegenerate at its wavevector, so $S\psi_k=s\,\psi_k$ with $|s|=1$.

To find $s$, use the mirror $m:(x,y,z)\to(y,x,z)$, which is also a crystal symmetry. Applying $m$, then $S$, then $m$ gives

$$(x,y,z)\to(y,x,z)\to(-x,\,y+a/4,\,z+a/4)\to(y+a/4,\,-x,\,z+a/4).$$

Solving the definition of $S$ for the old coordinates gives $S^{-1}:(x,y,z)\to(y-a/4,\,-x,\,z-a/4)$. The two results differ by a lattice translation $T$ through $(a/2,0,a/2)$:

$$mSm=T\,S^{-1}.$$

Now act on $\psi_k$. Nondegeneracy gives $m\psi_k=\mu\psi_k$ with $\mu^2=1$, so the left side gives $\mu s\mu=s$. On the right, $T\psi_k(\mathbf r)=\psi_k(\mathbf r-\mathbf t)=e^{-ika/2}\psi_k$, which gives $e^{-ika/2}s^{-1}$. Therefore

$$s^2=e^{-ika/2},\qquad s(k)=\eta\,e^{-ika/4},\qquad \eta=\pm1 .$$

The spin-free Hamiltonian is real, so $\psi_-$ may be taken as $\psi_+^*$. Since $S$ is real too, $s(-k_0)=s(k_0)^*$, and $\eta$ is the same in both valleys.

**Q.** How does that act on the matrix element?

**A.** The potential wave transforms as $S\,e^{iqz}S^{-1}=e^{iq(z-a/4)}=e^{-iqa/4}e^{iqz}$. Because $S$ is unitary,

$$F=\langle S\psi_+|\,S e^{iqz}S^{-1}\,|S\psi_-\rangle
=s(k_0)^*\,e^{-iqa/4}\,s(-k_0)\,F .$$

Both screw factors equal $s(k_0)^*$, and their product is $e^{ik_0a/2}$. Hence

$$F=e^{i(2k_0-q)a/4}\,F .$$

For $q=2k_0-4\pi/a$ the prefactor is $e^{i\pi}=-1$, so $F=-F=0$. A nonzero value requires

$$q=2k_0+\frac{8\pi n}{a},$$

that is 1.7, $-2.3$, and so on, in units of $2\pi/a$. The screw removes every second value that translations permit.

**Q.** Can I see the cancellation in real space?

**A.** Average $\psi_+^*\psi_-$ over a plane at height $z$ and call the result $P(z)$. The relation $\psi(S^{-1}\mathbf r)=s\psi(\mathbf r)$, used for both states, gives $P(z-a/4)=e^{ik_0a/2}P(z)$, or $P(z+a/4)=e^{-ik_0a/2}P(z)$. The integrand $f(z)=e^{iqz}P(z)$ then obeys

$$f(z+a/4)=e^{i(q-2k_0)a/4}f(z).$$

For the short wavevector this is $f(z+a/4)=-f(z)$. A slab of thickness $a/4$ taken alone does scatter between the valleys, and the next slab scatters with the opposite sign.

I computed this in a local pseudopotential model with round, silicon-like parameters: crystal Fourier coefficients $V_j\cos[\pi(h+k+l)/4]$, with $V_3,V_8,V_{11}=-2.85,\,0.55,\,1.10$ eV for squared lengths 3, 8 and 11 of $(h,k,l)$, and zero otherwise. Slabs of thickness $a/4$, each centred on one atomic layer, contribute 0.048 in magnitude at $q=-0.3$, with a ratio of $-1$ between neighbours. This value comes from the allowed components at 1.7 and $-2.3$, which the sharp slab edges pick up. It is close to $(0.163-0.0135)/\pi$, where 0.163 and 0.0135 are $|F|$ at those two wavevectors, and it becomes 0.056 if the cuts are placed on the atomic layers. At $q=1.7$ they contribute 0.0814 each with ratio $+1$, so $|F|=2\times0.0814=0.163$.

**Q.** What would I gain or lose in energy?

**A.** Take $V(z)=V_0\cos qz$. One of its two exponentials couples the valleys, with matrix element $V_0F/2$. The degenerate pair splits by twice its magnitude:

$$\Delta=V_0|F| .$$

A composition $\bar x(1+\cos qz)$ with mean germanium fraction $\bar x=0.04$ and a band-edge slope of 0.5 eV has $V_0=0.04\times0.5$ eV $=20$ meV. If one ignored the Bloch functions and set $|F|=1$, the short wave would split the valleys by 20 meV. Diagonalizing the crystal and the cosine together, with no selection rule put in, gives $10^{-11}$ meV, which is rounding error. For the same $V_0$ at $q=1.7$, the diagonalization gives 3.26 meV, in agreement with $20\times0.163$ meV.

**Q.** Why does second-order scattering not rescue the short wave?

**A.** Each factor $e^{\pm iqz}$ multiplies the screw eigenvalue by $e^{\mp iqa/4}$, and the unperturbed crystal conserves it. After a net number $N$ of steps from $\psi_-$, the eigenvalue is $\eta e^{i(k_0-Nq)a/4}$. Reaching $\psi_+$ requires $\eta e^{-ik_0a/4}$, so $Nq=2k_0+8\pi p/a$ with integer $p$. For $q=0.3$ and $k_0=0.85$, in units of $2\pi/a$,

$$0.3N=1.7+4p\quad\Longrightarrow\quad 3N=17+40p .$$

The solution of smallest size is $N=19$, with $p=1$, so for these values coupling in the infinite crystal is absent below nineteenth order. The order depends on the exact $k_0$. For $k_0=5/6$ and $q=1/3$ it is five, and the model then gives a splitting of about $6\times10^{-8}$ meV at $V_0=20$ meV, which is still negligible. For this band the crystal acts along $z$ as if its period were $a/4$, with a Brillouin zone of length $8\pi/a$.

**Q.** My quantum well is finite, so its states are packets in $k$. And germanium atoms are not a smooth function of $z$.

**A.** Along the nondegenerate band near each valley, $s(k)$ varies continuously, so $\eta$ cannot jump. Repeating the argument for states $k$ and $k'$ in opposite valleys replaces $2k_0$ by $k-k'$, and the umklapp element with $q=k-k'-4\pi/a$ still vanishes. This does not make the well's valley splitting zero: a sharp interface also has Fourier components near $2k_0$, which are allowed.

For the atoms, write the composition wave as $W=\sum_{\mathbf R}e^{iqR_z}v(\mathbf r-\mathbf R)$, with spherical $v$ and all atomic sites $\mathbf R$. The screw moves each site to $\mathbf R'$ with $R_z=R'_z-a/4$, so $SWS^{-1}=e^{-iqa/4}W$. This is the phase of the smooth wave, and the same rule follows. It holds for the average crystal, in which every site of a layer has the same weight.

A donor differs because its potential also varies laterally. The rule covers only the laterally uniform part.

**Q.** Must the silicon be unstrained?

**A.** No, that condition is stricter than necessary. Equal in-plane strain along $x$ and $y$, with any strain along $z$, preserves the quarter turn, provided $q$ is measured with the strained lattice period along $z$. With 1% in plane and $-0.8\%$ along $z$, the computed $|F|$ remains zero to rounding. Even the quarter turn is not essential. The glide $(x,y,z)\to(-x,\,y+a/4,\,z+a/4)$, which is $m$ followed by $S$, also climbs by $a/4$, and its square is a lattice translation with $t_z=a/2$. Its eigenvalue therefore also obeys $s^2=e^{-ika/2}$, and the same argument gives $F=0$. The partner glide $(x+a/4,\,-y,\,z+a/4)$ does the same. Unequal strains along $x$ and $y$ break the screw but keep both glides, and a shear $e_{xz}$ alone keeps one, so the zero survives in both cases when the wave follows the lattice planes. Shear $e_{xy}$ turns the square in-plane cell into a rhombus and destroys the fourfold screw and both glides. The model then gives $|F|=0.057$ at 0.1% shear and 0.112 at 0.2%, close to linear. Here $e_{xy}$ is the tensor component, and the potential is assumed to follow the lattice, without internal displacement of the sublattices. In real silicon the sublattices do shift. An internal-strain parameter near 0.53 raises the 0.1% value to about 0.07, while letting the form factors vary with the strained $|\mathbf G|$ lowers it by about 20%. The value is thus uncertain between roughly 0.045 and 0.07.

**Q.** That is a large response to a tenth of a percent.

**A.** A nearby band helps. The state $e^{iqz}\psi_-$ with the short $q$ has wavevector $+k_0$, up to a reciprocal vector, and screw eigenvalue

$$e^{-iqa/4}s(k_0)^*=\eta\,e^{-i(2k_0-4\pi/a)a/4}\,e^{ik_0a/4}=-s(k_0).$$

It is therefore built from bands with the opposite $\eta$. One such band meets the valley band at the zone boundary $k=2\pi/a$: there $s=-i\eta$, while the complex-conjugate state has $s=+i\eta$ at an equivalent wavevector and the same energy. The two must be distinct, degenerate states. Since $k_0$ lies close to this boundary, a perturbation that breaks the screw and both glides, such as $e_{xy}$, can mix the two bands across a modest energy gap, about 0.5 eV in the model. Making the sublattices inequivalent does the same: odd form factors of 0.2 eV for squared lengths 3, 4 and 11 give $|F|=0.63$ at the fixed wavevector 0.85. Mixing this strong also moves the band minimum toward the zone boundary, to about 0.94 in a larger basis, where $|F|$ is about 0.9.

**Q.** My electron also moves sideways in a dot. Does that matter?

**A.** It opens the channel weakly. For small lateral wavevector, choose the phases of the states so that they follow the symmetry operations. The argument above then gives $F\to-F$ under a quarter turn of $(k_x,k_y)$, and the mirror gives $F(k_y,k_x)=F(k_x,k_y)$. Two quarter turns make $F$ even, which removes linear terms. Of the quadratic terms, the quarter turn removes $k_x^2+k_y^2$ and the mirror removes $k_x^2-k_y^2$. The leading term is

$$F\simeq C\,k_xk_y .$$

At $k_x=k_y=0.01\,(2\pi/a)$ the model gives $|F|=0.0154$, and doubling both components gives 0.0613, a factor of four.

Spin-orbit coupling adds spin phases $e^{\mp i\pi/4}$ to $s$. Between the two valleys these contribute a factor $1$ or $\pm i$. Multiplied by $-1$, it never becomes $+1$, so the coupling is still zero without lateral motion. With a valence-band splitting of 40 meV as input, $|F|$ grows linearly along $k_x$: $5.0\times10^{-4}$ at 0.01 and $1.0\times10^{-3}$ at 0.02.

**Q.** Which of these would I notice in a real Si/SiGe device?

**A.** Take a dot of lateral length $L=20$ nm in a well of width $W=10$ nm, with the same 20 meV short wave. Confinement gives $1/L=0.05$ nm$^{-1}$, or $0.0043\,(2\pi/a)$. This exceeds the thermal wavevector at 1 K, 0.02 nm$^{-1}$, so confinement sets the scale.

- A residual shear $e_{xy}$ of 0.01% gives $|F|\approx0.0057$ and a splitting of about 0.11 meV, or 0.09 to 0.14 meV depending on how the atoms are taken to move under strain. This assumes the period is matched to $k_0$. In the 10 nm well, a 1.81 nm wave acting on valleys at 0.83 keeps only about 70% of the effect, or 0.08 meV.
- The $k_xk_y$ term has a scale of 0.06 meV. Its average vanishes in a dot with an envelope even in $x$, the cubic [100] coordinate, so in a circular dot this is not a ground-state splitting. In a dot elongated along [110] the average is not zero: lengths of 20 and 30 nm give about 0.008 meV.
- The spin-orbit term has a scale of 0.004 meV. Being linear in $k$, it averages to zero in a real bound envelope and acts between different orbitals.

Random alloying can be larger. Let $U=0.5$ eV be the band-edge slope, $\Omega=a^3/8=0.020$ nm$^3$ the volume per atom and $\Phi$ the envelope. Taking the intervalley weight at each atom as one, the random element is $M=U\Omega\sum_j(x_j-\bar x)|\Phi(\mathbf R_j)|^2e^{-2ik_0z_j}$, where $x_j$ is 1 for germanium and 0 for silicon. Treat the composition as uniform, since the modulation changes the rms value by only about 1%. Independent sites then have variance $\bar x(1-\bar x)$ and no cross terms, so

$$\langle|M|^2\rangle=U^2\bar x(1-\bar x)\,\Omega\int|\Phi|^4\,d^3r .$$

For $|\Phi|^2=\dfrac{e^{-r^2/L^2}}{\pi L^2}\,\dfrac{2}{W}\sin^2\dfrac{\pi z}{W}$, with $r$ the lateral radius, the integral is $\dfrac{1}{2\pi L^2}\cdot\dfrac{3}{2W}$. This gives an rms $|M|$ of 0.107 meV and a splitting scale of $2\times0.107=0.21$ meV. Unit weight suits a perturbation confined to the atomic site, because $|\psi_+^*\psi_-|=|\psi_+|^2$ at every point. A more extended perturbation of one sign has a smaller weight, which depends strongly on its range: for a Gaussian on the site, the model gives about 0.6 at a standard deviation of $0.06a$, 0.15 at $0.1a$ and 0.01 at $0.3a$. A weight of 0.15 would give a scale of only $0.15\times0.21\approx0.03$ meV, below the shear term. For a perturbation that changes sign, the weight is not bounded by one.

The dot size, germanium fraction and residual shear are chosen for illustration. The model's transverse mass, 0.18 electron masses, is close to the real value of roughly 0.19, but its gap of 0.78 eV is well below the real one of roughly 1.1 eV. The numbers come from 68 plane waves per valley. A larger basis raises the gap to 0.83 eV, leaves 0.163 and the mass essentially unchanged, and moves the other values by 2 to 6%: 0.048 to 0.046, 0.057 to 0.056, 0.0154 to 0.0151, 0.63 to 0.61, and $5.0\times10^{-4}$ to about $5.3\times10^{-4}$. The choice of potential matters more for the allowed channel. Form factors $-3.05,\,0.75,\,0.985$ eV give a gap of 1.06 eV and raise 0.163 to 0.205, or 3.26 to about 4.1 meV, while the shear and $k_xk_y$ values change by at most about 4%. The values of $|F|$ are therefore estimates, while the symmetry zero does not depend on them. Real alloys break the assumption of identical sites within a layer, and in this example, with unit weight, that moves the splitting from zero to a scale of about 0.2 meV. A long-period germanium wave is thus a poor means of splitting valleys unless in-plane shear $e_{xy}$, or another perturbation that breaks the screw and both glides, is supplied with it. The numerical output below lists the main values for the 68-wave model; the variations in basis, form factors, atomic displacement and perturbation range quoted above are not part of it.

## Values computed for the example and the checks

```
cubic edge a = 0.543 nm; 2pi/a = 11.571 1/nm
form factors V3, V8, V11 = -2.85, 0.55, 1.10 eV
plane waves per valley = 68
model band minimum = 0.8536 (2pi/a); used k0 = 0.85 (2pi/a)
model indirect gap = 0.777 eV; transverse mass = 0.184 m_e
screw eigenvalue at +k0 = 0.23345 -0.97237 i
screw eigenvalue at -k0 = 0.23345 +0.97237 i
sign s(k0)*exp(i k0 a/4) = +1.00000
|F| at q = -0.3 (2pi/a): 1.4e-14
|F| at q = +1.7 (2pi/a): 0.1628
|F| at q = -2.3 (2pi/a): 0.0135
q=-0.3: size of one layer's part = 0.0478
q=-0.3: second layer / first layer = -1.000000
q=+1.7: size of one layer's part = 0.0814
q=+1.7: second layer / first layer = +1.000000
composition wave, q=-0.3: 1.3e-14; q=1.7: 0.0847 (arb.)
mean Ge fraction = 0.04; band-edge slope = 0.50 eV
V0 = 20.0 meV (also the splitting if |F| were 1)
period for q=0.3: 1.810 nm; for q=1.7: 0.319 nm
diagonalized splitting, q=0.3: 1.4e-11 meV
diagonalized splitting, q=1.7: 3.2552 meV
first-order V0*|F|, q=1.7: 3.2552 meV
Below: |F| at q = -0.3 (2pi/a) with one condition changed
biaxial strain 1% in plane, -0.8% along z: 7.4e-15
shear e_xy = 0.1%: 5.650e-02; 0.2%: 1.124e-01
sublattice difference, odd form factors 0.2 eV: 0.6266
kx = 0.02, ky = 0 (2pi/a): 6.2e-15
kx = ky = 0.01: 1.537e-02; kx = ky = 0.02: 6.134e-02
spin-orbit splitting of valence top (input) = 40 meV
with spin-orbit, kx = 0: 6.5e-14
with spin-orbit, kx = 0.01: 5.005e-04; 0.02: 1.000e-03
dot length = 20 nm; well width = 10 nm
1/dot length = 0.0500 1/nm = 0.00432 (2pi/a)
thermal lateral wavevector at 1 K = 0.0204 1/nm
splitting from shear 0.01% = 113.001 ueV
splitting scale from kx*ky = 57.39033 ueV
splitting scale from spin-orbit = 4.32515 ueV
rms splitting scale from alloy disorder = 214.2 ueV
alloy test, sampled/formula rms = 0.978
```
